**Hall factor of a 2D channel with relaxation time proportional to energy**

For a nondegenerate parabolic two-dimensional electron gas with τ = aE, the weak-field Hall factor r = ⟨τ²⟩/⟨τ⟩² is 3/2. Here τ is the momentum relaxation time, E the energy above the subband edge, a a constant, and the averages carry the weight E exp(−E/kT). The program asserts this value by quadrature, and also by solving a discretized Boltzmann equation with the full angular collision kernel and no assumed relaxation time. It further asserts the interface potential against a finite-difference Poisson solution, and the closed sum used beyond the Born approximation against explicit Coulomb phase shifts. For the InP example the output gives a drift mobility of 965 cm²/Vs and a Hall mobility of 1448 cm²/Vs. The Boltzmann solution gives 970 cm²/Vs and r = 1.4996; its mobility is slightly high because the singular forward angle is omitted. A 5 nm layer thickness alone raises r to 2.20, while degeneracy, screening, thickness and phonons together give 1.16.

## Verification by program

```python
"""Weak-field Hall factor of a nondegenerate parabolic 2D electron channel.

Result under test: tau(E) = a*E gives r = <tau^2>/<tau>^2 = 3/2, so that
Hall mobility = 1.5 * drift mobility. Averages carry the weight E*exp(-E/kT).
E: energy above the subband edge; tau: momentum relaxation time;
a: slope of tau(E); r: Hall factor |R_H|*n*e; n: electron sheet density.
The example takes tau from unscreened charges at an InP/high-k interface.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import e, hbar, k as k_B, m_e, epsilon_0
from scipy.linalg import solve_banded
from scipy.special import loggamma, expit

# Rough typical material values and chosen operating conditions
temperature = 300.0
mass_ratio = 0.08
kappa_channel, kappa_oxide = 12.5, 20.0
density = 5e10 * 1e4
charge_density = 1e12 * 1e4
field_B = 0.1
thickness = 5e-9
phonon_mobility = 3000e-4
nonparabolicity_per_eV = 0.6

mass = mass_ratio * m_e
kT = k_B * temperature
eps_mean = epsilon_0 * (kappa_channel + kappa_oxide) / 2
slope = 16 * eps_mean**2 * hbar / (charge_density * e**4)
omega = e * field_B / mass

# Energy quadrature in x = E/kT
nodes, node_weights = np.polynomial.legendre.leggauss(240)
x = 20 * (nodes + 1)
dx = 20 * node_weights
energy = x * kT
classical_weight = dx * x * np.exp(-x)


def average(values, weight=classical_weight):
    return np.sum(weight * values) / np.sum(weight)


def transport(tau, weight=classical_weight):
    """Return drift mobility and weak-field Hall factor."""
    mean_tau = average(tau, weight)
    return e * mean_tau / mass, average(tau**2, weight) / mean_tau**2


def finite_field_factor(tau, magnetic_field):
    w = e * magnetic_field / mass
    xx = average(tau / (1 + (w * tau)**2))
    yx = average(w * tau**2 / (1 + (w * tau)**2))
    return yx / (w * (xx**2 + yx**2))


def coulomb_rate(energies, screening=0.0, width=0.0):
    """Golden-rule momentum relaxation rate by angular quadrature."""
    theta = (np.arange(240) + 0.5) * np.pi / 240
    wave = np.sqrt(2 * mass * energies) / hbar
    q = 2 * wave[:, None] * np.sin(theta / 2)
    form = np.ones_like(q)
    if width > 0:
        u, wu = np.polynomial.legendre.leggauss(32)
        form = np.zeros_like(q)
        for s, ws in zip((u + 1) / 2, wu / 2):
            form += ws * 2 * np.sin(np.pi * s)**2 * np.exp(-q * width * s)
    potential = e**2 * form / (2 * eps_mean * (q + screening))
    angular = np.mean(potential**2 * (1 - np.cos(theta)), axis=1)
    return charge_density * mass / hbar**3 * angular


# Ideal law: formula against quadrature, with constant tau as a control
tau_ideal = slope * energy
mobility, hall_factor = transport(tau_ideal)
assert np.allclose(coulomb_rate(energy) * tau_ideal, 1, rtol=1e-10)
assert abs(hall_factor - 1.5) < 1e-8
assert abs(mobility / (2 * e * slope * kT / mass) - 1) < 1e-8
assert abs(transport(np.ones_like(x))[1] - 1) < 1e-12
assert abs(finite_field_factor(tau_ideal, 1e4) - 1) < 0.01

# Poisson equation for one in-plane Fourier component, q = 1
step = 0.01
z = np.arange(-1500, 1501) * step
eps_half = np.where((z[:-1] + z[1:]) / 2 > 0, kappa_channel, kappa_oxide)
left = np.r_[eps_half[0], eps_half]
right = np.r_[eps_half, eps_half[-1]]
banded = np.zeros((3, len(z)))
banded[0, 1:] = -eps_half / step**2
banded[2, :-1] = -eps_half / step**2
banded[1] = (left + right) / step**2 + (left + right) / 2
source = np.zeros(len(z))
source[1500] = 1 / step
phi = solve_banded((1, 1), banded, source)
assert abs(phi[1500] * (kappa_channel + kappa_oxide) - 1) < 1e-3
assert abs(phi[1600] / phi[1500] - np.exp(-1)) < 1e-3


def solve_boltzmann():
    """Solve for the angular distribution without assuming a tau."""
    count = 200
    step_angle = 2 * np.pi / count
    angle = np.arange(count) * step_angle
    sine = np.abs(np.sin((angle[:, None] - angle) / 2))
    np.fill_diagonal(sine, np.inf)
    eye = np.eye(count)
    derivative = (np.roll(eye, 1, axis=1) - np.roll(eye, -1, axis=1))
    derivative /= 2 * step_angle
    sxx = syx = 0.0
    for xx, weight in zip(*np.polynomial.laguerre.laggauss(16)):
        wave = np.sqrt(2 * mass * xx * kT) / hbar
        speed = hbar * wave / mass
        potential = e**2 / (2 * eps_mean * 2 * wave * sine)
        kernel = charge_density * mass / (2 * np.pi * hbar**3)
        kernel = kernel * potential**2 * step_angle
        out_rate = kernel.sum(axis=1)
        collision = kernel - np.diag(out_rate)
        # The uniform matrix fixes the particle number of the deviation.
        matrix = omega * derivative - collision + out_rate[0] / count
        drive = -e * speed * np.cos(angle) / kT
        deviation = np.linalg.solve(matrix, drive)
        sxx -= weight * e * np.mean(speed * np.cos(angle) * deviation)
        syx -= weight * e * np.mean(speed * np.sin(angle) * deviation)
    factor = e * syx / (field_B * (sxx**2 + syx**2))
    return sxx / e, factor


boltzmann_mobility, boltzmann_factor = solve_boltzmann()
# Omitting the singular forward angle changes the rate by about 1/200.
assert abs(boltzmann_mobility / mobility - 1) < 0.01
assert abs(boltzmann_factor - 1.5) < 0.005

# Neglected effects, one at a time
states_kT = mass * kT / (np.pi * hbar**2)
eta = np.log(np.expm1(density / states_kT))
occupation = expit(eta - x)
fermi_weight = dx * x * occupation * (1 - occupation)
assert abs(states_kT * np.sum(fermi_weight) / density - 1) < 1e-7
screening = e**2 * density / (2 * eps_mean * kT)
tau_phonon = mass * phonon_mobility / e
cases = {
    "degeneracy": transport(tau_ideal, fermi_weight),
    "screening": transport(1 / coulomb_rate(energy, screening)),
    "layer thickness": transport(1 / coulomb_rate(energy, 0, thickness)),
    "phonons": transport(1 / (1 / tau_ideal + 1 / tau_phonon)),
}
combined_rate = coulomb_rate(energy, screening, thickness) + 1 / tau_phonon
cases["these four combined"] = transport(1 / combined_rate, fermi_weight)

# Coulomb scattering beyond Born, from two-dimensional phase shifts
wave = np.sqrt(2 * mass * energy) / hbar
speed = hbar * wave / mass
sommerfeld = e**2 / (4 * np.pi * eps_mean * hbar * speed)
for strength in (0.1, 0.4, 1.0):
    phase = np.imag(loggamma(np.arange(20001) + 0.5 + 1j * strength))
    phase_sum = 2 * np.sum(np.sin(np.diff(phase))**2)
    closed = np.pi * strength * np.tanh(np.pi * strength)
    assert abs(phase_sum - closed) < 2e-4
full_rate = (charge_density * speed * 2 / wave * np.pi * sommerfeld
             * np.tanh(np.pi * sommerfeld))
born_ratio = np.tanh(np.pi * sommerfeld) / (np.pi * sommerfeld)
assert np.allclose(full_rate, coulomb_rate(energy) * born_ratio, rtol=1e-8)
cases["beyond Born"] = transport(1 / full_rate)

# Nonparabolic band: E*(1+alpha*E) = hbar^2*k^2/(2*m)
alpha = nonparabolicity_per_eV * kT / e
gamma = x * (1 + alpha * x)
mass_growth = 1 + 2 * alpha * x
tau_np = slope * kT * gamma / mass_growth
boltz = dx * np.exp(-x)
norm = np.sum(boltz * gamma)
assert abs(norm / np.sum(boltz * mass_growth) - 1) < 1e-8
drift_np = np.sum(boltz * gamma * tau_np / mass_growth) / norm
hall_np = np.sum(boltz * gamma * (tau_np / mass_growth)**2) / norm
cases["nonparabolicity"] = (e * drift_np / mass, hall_np / drift_np**2)

subband_gap = 3 * (np.pi * hbar / thickness)**2 / (2 * mass)
hall_coefficient = -hall_factor / (density * e)
semiclassical = 2 * (2 * kT) * (slope * 2 * kT) / hbar

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT / e * 1e3:.2f} meV")
print(f"InP effective mass (rough): {mass_ratio:.3f} electron masses")
print(f"Relative permittivity, InP (rough): {kappa_channel:.1f}")
print(f"Relative permittivity, oxide (rough): {kappa_oxide:.1f}")
print(f"Mean relative permittivity: {eps_mean / epsilon_0:.2f}")
print(f"Electron sheet density: {density / 1e4:.2e} cm^-2")
print(f"Interface charge density: {charge_density / 1e4:.2e} cm^-2")
print(f"Slope a: {slope * e * 1e12:.4f} ps/eV")
print(f"tau at E = kT: {slope * kT * 1e15:.2f} fs")
print(f"Mean tau: {average(tau_ideal) * 1e15:.2f} fs")
print(f"Mean tau squared: {average(tau_ideal**2) * 1e30:.1f} fs^2")
print(f"Hall factor, ideal law: {hall_factor:.6f}")
print(f"Drift mobility: {mobility * 1e4:.1f} cm^2/Vs")
print(f"Hall mobility: {hall_factor * mobility * 1e4:.1f} cm^2/Vs")
print(f"Hall excess over drift: {100 * (hall_factor - 1):.2f} percent")
print(f"Hall coefficient: {hall_coefficient:.3e} m^2/C")
print(f"Density inferred with r=1: {density / hall_factor / 1e4:.3e} cm^-2")
print(f"Boltzmann solution mobility: {boltzmann_mobility * 1e4:.1f} cm^2/Vs")
print(f"Boltzmann solution Hall factor: {boltzmann_factor:.5f}")
print(f"Magnetic field: {field_B:.2f} T")
print(f"Drift mobility times field: {mobility * field_B:.5f}")
for test_field in (field_B, 10.0):
    factor = finite_field_factor(tau_ideal, test_field)
    print(f"Classical Hall factor at {test_field:.1f} T: {factor:.5f}")
print(f"Density scale m*kT/(pi*hbar^2): {states_kT / 1e4:.3e} cm^-2")
print(f"Reduced Fermi level: {eta:.3f} kT")
print(f"Screening wavenumber: {screening * 1e-9:.4f} nm^-1")
print(f"Wavenumber at E=kT: {np.sqrt(2 * mass * kT) / hbar * 1e-9:.4f} nm^-1")
print(f"Layer thickness: {thickness * 1e9:.1f} nm")
print(f"Hard-wall subband gap: {subband_gap / e:.3f} eV")
print(f"Wavenumber times mean free path at E=2kT: {semiclassical:.2f}")
print(f"Assumed phonon mobility (rough): {phonon_mobility * 1e4:.0f} cm^2/Vs")
print(f"Nonparabolicity (rough): {nonparabolicity_per_eV:.2f} eV^-1")
for name, (case_mobility, case_factor) in cases.items():
    print(f"With {name}: mobility {case_mobility * 1e4:.1f} cm^2/Vs, "
          f"r {case_factor:.4f}")
print("checks complete")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
InP effective mass (rough): 0.080 electron masses
Relative permittivity, InP (rough): 12.5
Relative permittivity, oxide (rough): 20.0
Mean relative permittivity: 16.25
Electron sheet density: 5.00e+10 cm^-2
Interface charge density: 1.00e+12 cm^-2
Slope a: 0.8493 ps/eV
tau at E = kT: 21.96 fs
Mean tau: 43.91 fs
Mean tau squared: 2892.5 fs^2
Hall factor, ideal law: 1.500000
Drift mobility: 965.4 cm^2/Vs
Hall mobility: 1448.2 cm^2/Vs
Hall excess over drift: 50.00 percent
Hall coefficient: -1.872e+04 m^2/C
Density inferred with r=1: 3.333e+10 cm^-2
Boltzmann solution mobility: 970.0 cm^2/Vs
Boltzmann solution Hall factor: 1.49958
Magnetic field: 0.10 T
Drift mobility times field: 0.00965
Classical Hall factor at 0.1 T: 1.49983
Classical Hall factor at 10.0 T: 1.24198
Density scale m*kT/(pi*hbar^2): 8.639e+11 cm^-2
Reduced Fermi level: -2.820 kT
Screening wavenumber: 0.0108 nm^-1
Wavenumber at E=kT: 0.2330 nm^-1
Layer thickness: 5.0 nm
Hard-wall subband gap: 0.564 eV
Wavenumber times mean free path at E=2kT: 6.90
Assumed phonon mobility (rough): 3000 cm^2/Vs
Nonparabolicity (rough): 0.60 eV^-1
With degeneracy: mobility 979.5 cm^2/Vs, r 1.4893
With screening: mobility 1055.0 cm^2/Vs, r 1.4648
With layer thickness: mobility 5101.4 cm^2/Vs, r 2.1973
With phonons: mobility 671.9 cm^2/Vs, r 1.2692
With these four combined: mobility 1667.0 cm^2/Vs, r 1.1645
With beyond Born: mobility 1198.8 cm^2/Vs, r 1.3354
With nonparabolicity: mobility 860.7 cm^2/Vs, r 1.3911
checks complete
```
